# Frequency roll-off of gate-to-channel capacitance in a long transistor

## The situation

The capacitance between the gate and the channel of a transistor is measured by applying a small alternating voltage to the gate and recording the current at the source and drain, which are joined and held at ac ground. In an n-channel device the electrons that answer the gate must enter through these two ends. If the channel is long, those destined for the middle have far to travel through a resistive sheet. As the frequency rises they arrive late, and the capacitance read from the meter falls although the gate dielectric has not changed. How does it fall, and how can the fall be told from the response of interface traps?

The channel has length $L$ along $x$, with ends at $x=\pm L/2$, and width $W$. There is no dc voltage between source and drain, so the resting channel is uniform. Small signals vary as $e^{j\omega t}$, the gate signal is $v_g$, and lower-case $c$ denotes capacitance per area. The meter is taken to report the parallel form

$$Y=G+j\omega C,\qquad C=\operatorname{Im}Y/\omega .$$

## First case: a slow signal

Let $Q_n>0$ be the magnitude of the electron charge per area, and $v(x)$ the signal part of the electron quasi-Fermi potential, which is zero at the grounded ends. Ignore the silicon bulk for now. Raising the gate attracts electrons and raising the channel potential repels them, so

$$\delta Q_n=c\,(v_g-v).$$

This assumes that the charge at each point follows the local voltages without delay.

The current in the $+x$ direction is

$$i=-W\mu Q_n\frac{dv}{dx}=-\frac{W}{R_s}\frac{dv}{dx},\qquad R_s=\frac{1}{\mu Q_n},$$

with mobility $\mu$ and sheet resistance $R_s$. Diffusion is already included. For Boltzmann statistics $v=\psi-(k_BT/q)\ln Q_n+\text{const}$, where $\psi$ is the electrostatic potential, and hence

$$-\mu Q_n v'=-\mu Q_n\psi'+\mu\frac{k_BT}{q}Q_n',$$

which is drift plus diffusion. The form $-\mu Q_n v'$ does not need Boltzmann statistics, but this particular split does. The strongly inverted example below is mildly degenerate, with its Fermi level about 15 to 20 meV above the lowest subband edge, and its $c_{\rm inv}$ is far below the Boltzmann value $qQ_n/(k_BT)=31$ µF/cm². The change of $Q_n$ caused by the signal multiplies $v'$, itself of first order, so it enters the current only at second order and is dropped.

The charge density is $-Q_n$. Conservation, $-W\,\partial Q_n/\partial t+\partial i/\partial x=0$, therefore gives

$$\frac{di}{dx}=j\omega W\,\delta Q_n .$$

At low frequency $v$ is small and $\delta Q_n\approx c\,v_g$ everywhere. By symmetry $i(0)=0$, so $i=j\omega Wc\,v_g\,x$. Inserting this in $v'=-R_s i/W$ and integrating from the grounded end gives

$$v=j\omega R_s c\,v_g\,\tfrac12\left(\tfrac{L^2}{4}-x^2\right).$$

The mean of $x^2$ over the channel is $L^2/12$, so the mean of the bracket is $L^2/6$ and

$$\frac{\bar v}{v_g}=\frac{j\omega R_scL^2}{12}=\frac{j\omega\tau}{3},\qquad \tau=\frac{R_s c L^2}{4}.$$

The current leaving both ends is $i(L/2)-i(-L/2)=j\omega WLc\,(v_g-\bar v)$. With $C_0=WLc$,

$$Y\approx j\omega C_0\left(1-\frac{j\omega\tau}{3}\right),\qquad \frac{G}{\omega C_0}\approx\frac{\omega\tau}{3}.$$

The first sign of delay is a loss. The capacitance is unchanged at this order, so a flat $C$ does not show that the channel follows without delay.

## Second case: any frequency

Now keep $v$ in the charge. Combining transport and continuity,

$$-\frac{1}{R_s}v''=j\omega c\,(v_g-v)\quad\Rightarrow\quad v''=\gamma^2(v-v_g),\qquad \gamma^2=j\omega R_sc .$$

The difference $v-v_g$ obeys a homogeneous equation. Its even solution is $A\cosh\gamma x$, and $v(\pm L/2)=0$ fixes $A=-v_g/\cosh(\gamma L/2)$. Thus

$$v=v_g\left[1-\frac{\cosh\gamma x}{\cosh(\gamma L/2)}\right],\qquad \delta Q_n=c\,v_g\frac{\cosh\gamma x}{\cosh(\gamma L/2)} .$$

The terminal current is $j\omega W$ times the integral of $\delta Q_n$. Since $\int_{-L/2}^{L/2}\cosh\gamma x\,dx=(2/\gamma)\sinh(\gamma L/2)$,

$$Y=j\omega C_0\,\frac{\tanh\lambda}{\lambda},\qquad \lambda=\frac{\gamma L}{2}=\sqrt{j\omega\tau}.$$

**Low-frequency limit.** Write $\tanh\lambda=\lambda+a\lambda^3+b\lambda^5+\dots$ and use $\tanh'=1-\tanh^2$:

$$1+3a\lambda^2+5b\lambda^4=1-\lambda^2-2a\lambda^4 .$$

Hence $a=-1/3$ and $b=2/15$. With $\lambda^2=j\omega\tau$ and $\lambda^4=-(\omega\tau)^2$,

$$\frac{\tanh\lambda}{\lambda}\approx1-\frac{j\omega\tau}{3}-\frac{2(\omega\tau)^2}{15}.$$

The slow-signal loss is recovered, and the capacitance falls as $C/C_0\approx1-2(\omega\tau)^2/15$.

**High-frequency limit.** Here $\tanh\lambda\to1$, and $1/\sqrt{j}=(1-j)/\sqrt2$ gives

$$\frac{C}{C_0}\approx\frac{G}{\omega C_0}\approx\frac{1}{\sqrt{2\omega\tau}} .$$

The charge signal decays inward from each end over the length $\delta=1/\operatorname{Re}\gamma=\sqrt{2/(\omega R_sc)}$. Since $\sqrt{2\omega\tau}=L/\delta$, the limit reads $C/C_0\approx\delta/L$. The meter sees the capacitance of two end strips, each of length $\delta/2$.

## The real form

The capacitance is the real part of a complex hyperbolic tangent divided by its argument. The modulus is a different quantity: at high frequency it is $1/\sqrt{\omega\tau}$, larger than $C/C_0$ by $\sqrt2$.

Set $s=\sqrt{2\omega\tau}$, so that $\lambda=(1+j)s/2$. Multiplying numerator and denominator of $\tanh\lambda$ by $\cosh\lambda^*$ gives

$$\tanh\lambda=\frac{\sinh\lambda\cosh\lambda^*}{|\cosh\lambda|^2}
=\frac{\tfrac12[\sinh(\lambda+\lambda^*)+\sinh(\lambda-\lambda^*)]}{\tfrac12[\cosh(\lambda+\lambda^*)+\cosh(\lambda-\lambda^*)]}
=\frac{\sinh s+j\sin s}{\cosh s+\cos s}.$$

Division by $\lambda$ is multiplication by $(1-j)/s$, and $(1-j)(A+jB)=(A+B)-j(A-B)$. Therefore

$$\frac{C}{C_0}=\frac{\sinh s+\sin s}{s(\cosh s+\cos s)},\qquad
\frac{G}{\omega C_0}=\frac{\sinh s-\sin s}{s(\cosh s+\cos s)} .$$

Evaluated numerically, $C/C_0$ reaches one half at $\omega\tau=3.116$, and $G/(\omega C_0)$ has its peak, of height $0.417$, at $\omega\tau=2.541$.

## Third case: coupling to the bulk

The surface potential also moves the edge of the depletion layer, and the bulk is grounded. Let $\psi$ now be the signal part of the surface potential. Suppose that the inversion charge depends on $\psi-v$ and the depletion charge on $\psi$, with differential capacitances $c_{\rm inv}$ and $c_d$. Charge balance with the gate dielectric $c_{\rm ox}$ is

$$c_{\rm ox}(v_g-\psi)=c_d\psi+c_{\rm inv}(\psi-v),$$

so that

$$\psi=\frac{c_{\rm ox}v_g+c_{\rm inv}v}{S},\qquad S=c_{\rm ox}+c_d+c_{\rm inv}.$$

Substitution in $\delta Q_n=c_{\rm inv}(\psi-v)$ gives

$$\delta Q_n=c_{gc}v_g-c_{cc}v,\qquad c_{gc}=\frac{c_{\rm inv}c_{\rm ox}}{S},\qquad c_{cc}=\frac{c_{\rm inv}(c_{\rm ox}+c_d)}{S}.$$

Two capacitances have replaced one. Continuity becomes $v''=\gamma^2(v-\kappa v_g)$, with $\gamma^2=j\omega R_sc_{cc}$ and $\kappa=c_{gc}/c_{cc}=c_{\rm ox}/(c_{\rm ox}+c_d)$. The previous solution applies with $v_g$ replaced by $\kappa v_g$:

$$v=\kappa v_g\left[1-\frac{\cosh\gamma x}{\cosh(\gamma L/2)}\right],\qquad
\delta Q_n=c_{gc}v_g\frac{\cosh\gamma x}{\cosh(\gamma L/2)} .$$

Integrating as before,

$$\boxed{Y=j\omega C_0\frac{\tanh\sqrt{j\omega\tau}}{\sqrt{j\omega\tau}},\qquad C_0=WL\,c_{gc},\qquad \tau=\frac{R_sc_{cc}L^2}{4}}$$

The plateau contains $c_{gc}$ and the time constant contains $c_{cc}$. For $c_d\to0$ they coincide and the second case returns.

The place of sensing matters. Deep inside a long channel at high frequency $\delta Q_n\to0$ and $\psi=v=\kappa v_g$, yet the gate still drives the current of $c_d\psi$ into the bulk. A meter on the gate lead would include it; one on the source and drain does not.

**Weak-inversion limit.** The time constant can be written $\tau=L^2/(4D)$ with $D=1/(R_sc_{cc})=\mu Q_n/c_{cc}$. When few electrons are present, $c_{\rm inv}\ll c_{\rm ox}+c_d$ and $c_{cc}\to c_{\rm inv}$. Boltzmann statistics then give $c_{\rm inv}=qQ_n/(k_BT)$, hence $D\to\mu k_BT/q$, the ordinary diffusion constant. The growing sheet resistance is compensated by the shrinking capacitance, and at fixed mobility $\tau$ tends to a finite value. This holds for an interface without traps. Traps that are filled from the channel and follow the signal add their capacitance to $c_{\rm inv}$, so $c_{cc}$ stops shrinking and $\tau$ grows as $1/Q_n$. For $10^{12}$ /eV/cm² at 300 K this sets in below about $2.6\times10^{10}$ electrons per cm². At $10^{9}$ cm⁻², with the length and mobility of the example below, the loss peak moves from 84 kHz to 3.3 kHz.

**One end open.** In the symmetric channel no current crosses the midpoint, so each half behaves as a channel with one open end. A channel of length $L$ fed from one end is thus half of a symmetric channel of length $2L$: $C_0$ keeps its value and $\tau$ is four times larger.

A discrete circuit of 401 cells, with separate surface and channel nodes in each, tests the boxed result. At $\omega\tau=0.1$, 1, 3 and 30 its complex admittance differs from the formula by at most $9.4\times10^{-5}$, relative to the formula.

## Telling the line from traps

A peak in $G/\omega$ together with a falling $C$ resembles the signature of interface traps. The channel peak sits at $\omega=2.541/\tau$, hence at a frequency proportional to $1/L^2$ when the sheet properties are fixed and the contact resistance is negligible. In the discrete circuit, halving $L$ multiplied the peak frequency by 4.000. A trap that exchanges charge locally has a time constant that does not contain $L$. Comparing devices of different length at the same bias therefore tells a peak set by transport along the channel from one set by local trap kinetics, provided the channel in each is quick enough, and the gate leakage small enough, not to mask the traps. Two limits apply. First, a $1/L^2$ peak does not show that traps play no part: fast traps charged through the channel add to $c_{cc}$, and in weak inversion they can set $\tau$. Second, the trap peak can be small. For $10^{12}$ /eV/cm² with a single time constant at the bias of the example below, its height in $G/(\omega C_0)$ is about 0.002. It gives no separate maximum in the 100 µm channel for trap frequencies of 1, 10 or 100 kHz, and in a 10 µm channel it is resolved at 1 and 10 kHz but not at 100 kHz.

## Numbers for a long test transistor

Take $L=100$ µm, $W=10$ µm and $T=300$ K, with 4.0 nm of hafnium oxide (relative permittivity 20) on 0.8 nm of silicon oxide (3.9). The two layers in series give $c_{\rm ox}=2.186$ µF/cm². The inversion layer is assigned $c_{\rm inv}=8$ µF/cm².

For the depletion layer, with acceptor density $N_A=10^{18}$ cm⁻³ and intrinsic density $n_i=10^{10}$ cm⁻³, the band bending is estimated as $\psi_s=2(k_BT/q)\ln(N_A/n_i)=0.952$ V. The depletion charge $\sqrt{2\epsilon qN_A\psi_s}$, where $\epsilon$ is the permittivity of silicon, has the derivative $\epsilon/w$ with $w=\sqrt{2\epsilon\psi_s/(qN_A)}=35.1$ nm. This gives $c_d=0.295$ µF/cm². Unrounded values are carried through the calculation, so last digits can differ by one from those found with the printed factors. Then $S=10.481$ µF/cm² and

$$c_{gc}=\frac{8\times2.186}{10.481}=1.668,\qquad c_{cc}=\frac{8\times2.481}{10.481}=1.894\ \text{µF/cm}^2 .$$

Using $c_{gc}$ in place of $c_{cc}$ would make $\tau$ too short by 12%. The digits belong to these assumed inputs. The band bending used is the threshold value, and the inversion charge does not depend on $\psi-v$ alone. A self-consistent Schrödinger–Poisson estimate at the same doping and at the electron density used below gives a band bending near 1.25 V, $w=38$ nm, $c_{gc}=1.68$ and $c_{cc}=1.95$ µF/cm². That is a gap of 14%, a $\tau$ about 3% longer, and oxide fields about 3% higher than those quoted below.

An electron density of $5\times10^{12}$ cm⁻² carries 0.801 µC/cm². With $\mu=200$ cm²/Vs, $R_s=6242$ Ω per square, and

$$\tau=\tfrac14(6242\ \Omega)(1.894\times10^{-6}\ \text{F/cm}^2)(10^{-2}\ \text{cm})^2=295.5\ \text{ns}.$$

The area of $10^{-5}$ cm² gives $C_0=16.68$ pF.

| Frequency | $\omega\tau$ | $C$ (pF) | $C/C_0$ | $G/(\omega C_0)$ |
|---|---|---|---|---|
| 10 kHz | 0.0186 | 16.68 | 1.0000 | 0.0062 |
| 100 kHz | 0.186 | 16.61 | 0.9954 | 0.0615 |
| 1 MHz | 1.86 | 11.78 | 0.7063 | 0.3983 |
| 10 MHz | 18.6 | 2.72 | 0.1632 | 0.1635 |

At 100 kHz the low-frequency law gives $1-2(0.1856)^2/15=0.9954$, as in the table. At 10 MHz the high-frequency law gives $1/\sqrt{37.1}=0.164$ for both columns. The loss peaks at 1.37 MHz and the capacitance is halved at 1.68 MHz.

A 1% capacitance error, relative to $C_0$, occurs at $\omega\tau=0.276$, or 148 kHz here. At 1 MHz the same error requires $L=100\sqrt{0.2756/1.8565}=38.5$ µm, with the sheet properties held fixed. At 10 µm the error at 1 MHz is about 0.005%.

## Where real devices depart from the line

The parameters are rough typical values for a silicon transistor with a hafnium-oxide gate stack. The length is that of a test structure, far above that of a transistor in a circuit. The fields, 3.95 MV/cm in the silicon oxide and 0.77 MV/cm in the hafnium oxide, lie below rough breakdown fields of 10 and 4 MV/cm.

Real thin dielectrics leak. A differential leakage $g$ per area between gate and channel replaces $j\omega c_{gc}$ by $g+j\omega c_{gc}$ in the drive and $j\omega c_{cc}$ by $g+j\omega c_{cc}$ in $\gamma^2/R_s$. To first order in $R_sL^2$,

$$\frac{Y}{WL}\approx(g+j\omega c_{gc})\left[1-\frac{R_sL^2}{12}(g+j\omega c_{cc})\right].$$

The imaginary part shows that $C$ falls by the fraction $gR_sL^2(1+1/\kappa)/12$. For an assumed $g=0.05$ S/cm² this is 0.555%, and the discrete circuit gives 0.553% at 10 kHz. At low frequency this effect grows as $L^2$, so a leakier stack calls for a shorter channel. Leakage also adds about $g/(\omega c_{gc})$ to $G/(\omega C_0)$ at low frequency. At 10 kHz this is 0.48, far above the 0.0062 in the table, which holds for a stack without leakage. The leakage loss must therefore be subtracted before the remainder is read as delay.

Other departures, from the discrete circuit and relative to the ideal $C$ at the same frequency, are these:

- Contacts of 50 Ω per side lower $C$ by 0.24% at 1 MHz.
- Interface traps of $10^{12}$ /eV/cm², if they follow the signal fully, raise $C$ by 0.47% at 10 kHz and 0.22% at 1 MHz.

Temperature shifts the frequency scale through the mobility. If the mobility varies as $T^{-1.5}$ and all else is fixed, the characteristic frequencies of the line in strong inversion at 400 K are 0.65 of their 300 K values. In the trap-free weak-inversion limit, where $D=\mu k_BT/q$, the factor is 0.87.

The signal must also stay small. If conductance follows charge, inserting $v'=-Q_n'/c_{cc}$ in the continuity equation gives

$$\frac{\partial Q_n}{\partial t}=\frac{\partial}{\partial x}\left(\frac{\mu Q_n}{c_{cc}}\frac{\partial Q_n}{\partial x}\right),$$

with $\mu$, $c_{gc}$ and $c_{cc}$ held constant. A 20 mV gate amplitude modulates the charge at the ends by $1.668\times0.020/0.801=4.2\%$. Solved in time at $\omega\tau=3$, this equation gives a first harmonic which, divided by the modulation, differs by 0.014% from its value at 1% modulation. Because the deviation grows as the square of the modulation, the difference from the true small-signal limit is slightly larger, about 0.015%. Raising the modulation from 20% to 40% multiplied the deviation by 4.01, as a second-order correction should.

The result does not cover a channel under dc drain bias, where $R_s$ and the capacitances vary along $x$. The remaining values are in the numerical output below.

## Values computed for the example and the checks

```
Temperature: 300 K
Channel length, width: 100, 10 um
SiO2 thickness 0.8 nm, rel. permittivity 3.9
HfO2 thickness 4.0 nm, rel. permittivity 20.0
Silicon rel. permittivity: 11.7
Electron density: 5.0e+12 cm^-2
Mobility: 200 cm2/Vs
Doping, intrinsic: 1e+18, 1e+10 cm^-3
Surface band bending: 0.952 V
Depletion width: 35.1 nm
c_ox: 2.186 uF/cm2
c_inv (input): 8.000 uF/cm2
c_d: 0.295 uF/cm2
c_gc: 1.668 uF/cm2
c_cc: 1.894 uF/cm2; c_gc/c_cc: 0.881
Electron charge: 0.801 uC/cm2
Sheet resistance: 6242 ohm per square
Time constant tau: 295.5 ns
C0: 16.68 pF
f=10 kHz: w*tau=0.0186, C/C0=1.0000, C=16.68 pF, G/(w C0)=0.0062
f=100 kHz: w*tau=0.1856, C/C0=0.9954, C=16.61 pF, G/(w C0)=0.0615
f=1000 kHz: w*tau=1.8565, C/C0=0.7063, C=11.78 pF, G/(w C0)=0.3983
f=10000 kHz: w*tau=18.5646, C/C0=0.1632, C=2.72 pF, G/(w C0)=0.1635
10 um channel at 1 MHz: C/C0=0.999954
Half capacitance: w*tau=3.116, f=1.678 MHz
Loss peak: w*tau=2.541, f=1.369 MHz, G/(w C0)=0.4172
Circuit peak frequency ratio, L/2 to L: 4.000
1% capacitance error: w*tau=0.2756, f=148.4 kHz
Longest channel for 1% error at 1 MHz: 38.5 um
Worst circuit-formula relative difference: 9.4e-05
Nonlinear deviation ratio, doubled amplitude: 4.01
Gate amplitude 20 mV: charge modulation 4.16%, response error 0.0140%
Leakage inputs: 1e-02 A/cm2, 5e-02 S/cm2
Leakage shift of C, 10 kHz and 1 MHz: -0.553%, -0.338%
Leakage dc drop in channel: 0.780 mV
Contact 50 ohm per side: C shift at 1 MHz -0.237%
Overlap 0.3 fF/um per side: 0.036% of C0
Traps 1e+12 /eV/cm2: c_trap=0.160 uF/cm2
Fast-trap shift of C, 10 kHz and 1 MHz: 0.467%, 0.218%
Electron inertia, w*t_scatter at 10 MHz: 1.4e-06
Subband: mass 0.19 m_e, valleys 2, Fermi level 22.4 meV above edge
Density-of-states capacitance, Fermi and Boltzmann: 17.9, 31.0 uF/cm2
c_gc shift if Boltzmann were used: 4.67%
Field in SiO2, HfO2: 3.95, 0.77 MV/cm
400 K, mobility as T^-1.5: frequencies times 0.650
```
